CLOSED SHEET DENSITY OF A HYPERBOLIC TWO-DIMENSIONAL BAND
Examination problem with full solution

PROBLEM

An isotropic two-dimensional conduction band obeys

  E(1 + αE) = ħ²k²/(2m),  E ≥ 0,  α > 0,  m > 0,

where E is measured upward from the band edge and k is the magnitude of the in-plane wave vector.

(a) Find the density of states.
(b) Find the sheet density n at temperature T and chemical potential μ in closed form.
(c) Separate the zero-temperature density from the thermal terms.
(d) Apply the result to the surface band of a topological insulator with a magnetic gap, and find the hole density of its lower branch.
(e) Apply the zero-temperature result to bilayer graphene with interlayer coupling γ₁.
(f) Evaluate the densities for a model of a magnetically gapped Bi₂Te₃ surface.

PREMISES AND CONVENTIONS

1. The electrons are independent and in thermal equilibrium, so a state of energy E is occupied with probability f(E) = 1/(1 + exp[(E − μ)/k_BT]).
2. The sheet is large and has periodic boundary conditions. Its allowed wave vectors have density 1/(2π)² per unit area of sheet and per unit area of k space.
3. Each wave vector carries g states of the band.
4. The dispersion is continued to all k, so energy integrals run from 0 to ∞.
5. μ is measured from the same edge as E, and η = μ/(k_BT).
6. The Fermi-Dirac integrals carry the gamma-function normalisation:

  F_j(η) = [1/Γ(j+1)] ∫₀^∞ x^j dx/(1 + e^(x−η)).

Since Γ(1) = Γ(2) = 1, the prefactor equals 1 for both j = 0 and j = 1.

SOLUTION

(a) Density of states

Completing the square in the dispersion gives

  [E + 1/(2α)]² − ħ²k²/(2mα) = 1/(4α²),

which is a hyperbola in the (k, E) plane. Its branch with E ≥ 0 is

  E(k) = {√[1 + 2αħ²k²/m] − 1}/(2α).

This function increases with k. The states with energy below E therefore fill the disc of radius k(E), whose area is πk². Their number per unit area of sheet is

  N(E) = g πk²/(2π)² = g k²/(4π).

The dispersion gives k² = 2mE(1 + αE)/ħ², hence

  N(E) = D₀ E(1 + αE),  D₀ = g m/(2πħ²).

Differentiation gives the density of states

  D(E) = dN/dE = D₀(1 + 2αE).

It is linear in E, and this is what closes the next integral.

(b) Sheet density

Multiply the density of states by the occupation and integrate:

  n = ∫₀^∞ D(E) f(E) dE = D₀ ∫₀^∞ (1 + 2αE) f(E) dE.

Put E = k_BT x. The first term acquires one factor k_BT from dE, and the second acquires two, from E and dE:

  n = D₀k_BT [∫₀^∞ dx/(1 + e^(x−η)) + 2αk_BT ∫₀^∞ x dx/(1 + e^(x−η))].

The integrals are F₀ and F₁, so

  n = [g m k_BT/(2πħ²)] [F₀(η) + 2αk_BT F₁(η)].  (1)

No expansion in α or T has been made.

Both integrals have closed forms. The derivative of −ln(1 + e^(η−x)) with respect to x is 1/(1 + e^(x−η)), so

  F₀(η) = ln(1 + e^η).

Integrate F₁ by parts with the same antiderivative. The boundary term x ln(1 + e^(η−x)) vanishes at x = 0 and as x → ∞, which leaves

  F₁(η) = ∫₀^∞ ln(1 + e^(η−x)) dx.

Define the dilogarithm by Li₂(z) = −∫₀^z ln(1 − t) dt/t for real z < 1. With z = −e^(η−x) one has dz/dx = −z, and therefore

  d Li₂(z)/dx = [−ln(1 − z)/z](−z) = ln(1 + e^(η−x)).

Since Li₂(0) = 0, the limits give

  F₁(η) = −Li₂(−e^η).

Equation (1) thus becomes

  n = D₀k_BT [ln(1 + e^η) − 2αk_BT Li₂(−e^η)].  (2)

(c) Zero-temperature density and thermal terms

The logarithm satisfies

  F₀(η) = η + F₀(−η).

The substitution s = η − x in the integral of the logarithm gives F₁(η) = ∫ ln(1 + e^s) ds from −∞ to η, so dF₁/dη = F₀(η). Consequently

  d[F₁(η) + F₁(−η)]/dη = F₀(η) − F₀(−η) = η.

Integration from 0 to η gives

  F₁(η) + F₁(−η) = η²/2 + 2F₁(0).

The constant follows by expanding the logarithm in powers of e^(−x) and integrating term by term:

  F₁(0) = ∫₀^∞ ln(1 + e^(−x)) dx = 1 − 1/2² + 1/3² − … = π²/12.

Hence F₁(η) = η²/2 + π²/6 − F₁(−η). Insert both relations into (1) and use k_BTη = μ:

  n = D₀ [μ + αμ² + π²α(k_BT)²/3 + r],  (3)
  r = k_BT ln(1 + e^(−η)) − 2α(k_BT)² F₁(−η).

Now let T → 0 with μ → E_F > 0, so that η → ∞. The inequality ln(1 + y) ≤ y for y ≥ 0 bounds both ln(1 + e^(−η)) and F₁(−η) by e^(−η). Thus r → 0, the term in T² vanishes, and

  n = D₀E_F(1 + αE_F)  at T = 0.  (4)

This equals N(E_F), as a filled disc requires.

(d) Magnetically gapped surface band

Take one surface with velocity v and a magnetic term Δσ_z, Δ > 0:

  H = ħv(k_xσ_y − k_yσ_x) + Δσ_z.

Different Pauli matrices anticommute, so the cross terms cancel in the square:

  H² = (ħ²v²k² + Δ²) × identity.

The trace of H is zero. The two eigenvalues therefore have opposite signs,

  ε = ±√(ħ²v²k² + Δ²),

and each branch has one state per wave vector: g = 1. The gap is 2Δ.

For the upper branch set E = ε − Δ. Squaring ε = E + Δ gives E² + 2ΔE = ħ²v²k². Division by 2Δ yields

  E[1 + E/(2Δ)] = ħ²v²k²/(2Δ).

Comparison with the given dispersion identifies

  α = 1/(2Δ),  m = Δ/v².

Equation (1) then reads

  n = [Δk_BT/(2πħ²v²)] [F₀(η) + (k_BT/Δ)F₁(η)].  (5)

If Δ → 0 at fixed T and η, the first term vanishes and the second stays finite:

  n → (k_BT)² F₁(η)/(2πħ²v²).

This is the gapless density, with μ now measured from the crossing point.

For the lower branch, let E_h ≥ 0 be the energy measured downward from its edge. On the scale of E that edge lies at −2Δ, so a state of the branch has E = −2Δ − E_h. The probability that it is empty is

  1 − f(E) = 1/(1 + exp[(E_h + 2Δ + μ)/k_BT]).

This is a Fermi function of E_h with reduced chemical potential

  η_h = −(μ + 2Δ)/(k_BT).

The two branches are mirror images, so E_h obeys the same dispersion with the same α and m. The hole density is

  p = [Δk_BT/(2πħ²v²)] [F₀(η_h) + (k_BT/Δ)F₁(η_h)].  (6)

(e) Bilayer graphene

Take the four-orbital model without a potential difference between the layers. In the order A₁, B₁, A₂, B₂ its Hamiltonian couples neighbouring entries only, with magnitudes q, γ₁ and q. Here q = ħuk and u is the in-layer velocity. The determinant of such a tridiagonal matrix contains the couplings through their squared magnitudes, and its zeros satisfy

  (ε² − q²)² − γ₁²ε² = 0,  hence  ε² − q² = ±γ₁ε.

The lower sign has the non-negative root that starts at ε = 0. With E = ε it obeys

  E(1 + E/γ₁) = ħ²u²k²/γ₁,

so α = 1/γ₁ and m = γ₁/(2u²). The upper sign has the positive root ε = γ₁/2 + √(γ₁²/4 + q²), which is the split band and starts at γ₁.

Two spins and two valleys give g = 4, hence D₀ = γ₁/(πħ²u²). For 0 < E_F < γ₁ at T = 0 the split band is empty, and (4) gives

  n = (E_F² + γ₁E_F)/(πħ²u²).  (7)

(f) Numerical illustration: a magnetically gapped Bi₂Te₃ surface

The model surface has an assumed half-gap Δ = 20 meV and an assumed velocity v = 4 × 10⁵ m/s. The temperature is T = 100 K, and the chemical potential is set 15 meV above the upper edge. The densities below are those of this model and count surface carriers alone.

The interval from the lower surface edge to the chemical potential is μ + 2Δ = 55.0 meV. It is smaller than the compiled bulk gap of 0.17 eV (Park 2016).

Band constants:
  m = Δ/v² = 0.0220 electron masses
  α = 1/(2Δ) = 25.0 eV⁻¹

Thermal quantities:
  k_BT = 8.62 meV
  η = 1.74
  F₀(η) = 1.90
  F₁(η) = 2.99

Prefactor of (5):
  D₀k_BT = 3.96 × 10¹⁰ cm⁻²

The two terms in the bracket of (5) are F₀ = 1.90 and (k_BT/Δ)F₁ = 1.29. Their sum gives

  n = 1.26 × 10¹¹ cm⁻².

The second term supplies 40.4 percent of this density. A parabolic band with the same m and μ would hold 7.53 × 10¹⁰ cm⁻².

For the holes η_h = −6.38, and (6) gives

  p = 9.57 × 10⁷ cm⁻²,

which is less than one hundredth of n.

To express n per surface cell, take an ideal basal plane with the compiled lattice constant a = 4.386 Å (Luo 2012). Its cell has two edges of length a at 120°, hence the area √3a²/2 = 0.167 nm². The upper branch therefore holds 2.10 × 10⁻⁴ electrons per surface cell.